# Why screening raises Coulomb mobility while the normal field lowers roughness mobility: a program that tests the result

```python
"""Mobility limits of a Si(100) inversion layer below a high-k gate stack.
Result under test: screening raises the mobility limited by fixed charges,
whereas growth of the effective normal field lowers the roughness limit at
high density, although roughness is screened as well.
Units: eV, nm, seconds; areal densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
n: inversion density; N_DEP: depletion density; N_FIX: remote charges;
b: inverse length of the profile b^3 z^2 exp(-b z)/2; q: wave-vector transfer;
DELTA, LAM: rms height and correlation length of the interface roughness.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, j0

COUL = sc.e / sc.epsilon_0 * 1e9              # e^2/epsilon_0, eV nm
H2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m_0, eV nm^2
HBAR = sc.hbar / sc.e                         # eV s
KT = sc.k * 300 / sc.e
E_SI, E_IL, E_HK = 11.7, 3.9, 20.0
T_IL, T_HK = 0.8, 2.0
MZ, MX = 0.916, 0.19
N_DEP, N_FIX = 0.02, 0.10
DELTA, LAM = 0.4, 1.5
DOS = 4 * MX / (2 * np.pi * H2)


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


ANGLE, W_ANGLE = gauss(0, np.pi, 48)
POLAR_T, W_POLAR = gauss(0, np.pi / 2, 40)


def fermi_level(n):
    return KT * np.log(np.expm1(n / (DOS * KT)))


def inverse_length(n):
    return (12 * MZ * COUL / E_SI * (N_DEP + 11 * n / 32) / H2)**(1 / 3)


def stack(q):
    """Gate-side dielectric response and transfer from the remote sheet."""
    y_hk = E_HK / np.tanh(q * T_HK)
    t = np.tanh(q * T_IL)
    y = E_IL * (E_IL * t + y_hk) / (E_IL + y_hk * t)
    transfer = 1 / (np.cosh(q * T_IL) + y_hk / E_IL * np.sinh(q * T_IL))
    return y, transfer


def overlap(q, b):
    return (b / (b + q))**3


def pair_energy(q, b):
    y, _ = stack(q)
    direct = b * (8*b*b + 9*b*q + 3*q*q) / (8 * (b + q)**3)
    image = (E_SI - y) / (E_SI + y) * overlap(q, b)**2
    return COUL / (2 * E_SI * q) * (direct + image)


def polarization(q, n):
    k = np.asarray(q)[..., None] / 2 * np.sin(POLAR_T)
    f = expit((fermi_level(n) - H2 * k**2 / (2 * MX)) / KT)
    return DOS * np.sum(W_POLAR * np.sin(POLAR_T) * f, axis=-1)


def dielectric(q, n_screen, n_shape):
    return 1 + pair_energy(q, inverse_length(n_shape)) * polarization(q, n_screen)


def remote_potential(q, b):
    y, transfer = stack(q)
    return COUL * transfer * overlap(q, b) / (q * (E_SI + y))


def mean_force(n):
    return COUL / E_SI * (N_DEP + n / 2)


def corrected_force(q, n, b):
    """Mean force plus boundary polarization and displaced electron charge."""
    y, _ = stack(q)
    p = overlap(q, b)
    boundary = (N_DEP + n) * (E_SI / E_IL - 1) * y / (y + E_SI) * p
    moved = -(E_SI - y) / (E_SI + y) * n * p**2 / 2
    return mean_force(n) + COUL / E_SI * (boundary + moved)


def roughness_spectrum(q):
    return 2 * np.pi * DELTA**2 * LAM**2 / (1 + (q * LAM)**2)**1.5


def screened_square(kind, q, n, parts):
    n_shape = parts.get("shape", n)
    n_field = parts.get("field", n)
    b = inverse_length(n_shape)
    if kind == "charge":
        bare = N_FIX * remote_potential(q, b)**2
    elif kind == "surface charge":
        bare = N_FIX * (remote_potential(q, b) / stack(q)[1])**2
    elif kind == "rough":
        bare = mean_force(n_field)**2 * roughness_spectrum(q)
    else:
        bare = corrected_force(q, n_field, b)**2 * roughness_spectrum(q)
    return bare / dielectric(q, parts.get("screen", n), n_shape)**2


def width(kind, k, n, parts):
    """hbar divided by the momentum relaxation time, in eV."""
    q = 2 * np.asarray(k)[..., None] * np.sin(ANGLE / 2)
    w = screened_square(kind, q, n, parts)
    return MX / (H2 * np.pi) * np.sum(W_ANGLE * (1 - np.cos(ANGLE)) * w, axis=-1)


def mobility(kinds, n, **parts):
    """Mobility in cm^2/Vs; parts holds densities used by single ingredients."""
    mu = fermi_level(parts.get("occupation", n))
    energy, w = gauss(0, max(mu, 0) + 25 * KT, 80)
    k = np.sqrt(2 * MX * energy / H2)
    gamma = sum(width(kind, k, n, parts) for kind in kinds)
    f = expit((mu - energy) / KT)
    weight = w * energy * f * (1 - f)
    tau = np.sum(weight * HBAR / gamma) / np.sum(weight)
    return sc.e * tau / (MX * sc.m_e) * 1e4


def poisson_average(q, b, source):
    """Finite-difference energy in the layered stack, averaged over electrons."""
    h = 0.02
    z = h * np.arange(-140, 1501)
    mid = z[:-1] + h / 2
    em = np.where(mid > 0, E_SI, np.where(mid > -T_IL, E_IL, E_HK))
    zp = np.maximum(z, 0)
    profile = b**3 / 2 * zp**2 * np.exp(-b * zp)
    if source == "sheet":
        rho = np.zeros_like(z)
        rho[100] = 1 / h
    elif source == "electrons":
        rho = profile
    else:
        rho = -b**3 / 2 * (2 * zp - b * zp**2) * np.exp(-b * zp)
    bands = np.zeros((3, len(z) - 2))
    bands[1] = (em[:-1] + em[1:]) * (1 / h**2 + q**2 / 2)
    bands[0, 1:] = -em[1:-1] / h**2
    bands[2, :-1] = -em[1:-1] / h**2
    phi = solve_banded((1, 1), bands, COUL * rho[1:-1])
    return h * np.sum(profile[1:-1] * phi)


def subbands(n, single):
    """Self-consistent levels; returns lowest-subband share and wall force."""
    h = 0.04
    z = h * np.arange(1, 601)
    v = mean_force(n) * z
    ladders = ((MZ, 2 * MX), (MX, 4 * np.sqrt(MX * MZ)))
    for _ in range(65):
        levels, waves, dos = [], [], []
        for mz, mass_sum in ladders:
            e, u = eigh_tridiagonal(H2 / (mz * h*h) + v,
                                    np.full(len(z) - 1, -H2 / (2 * mz * h*h)),
                                    select="i", select_range=(0, 9))
            levels.append(e)
            waves.append(u)
            dos.append(np.full(10, mass_sum / (np.pi * H2)))
        e, u, d = np.concatenate(levels), np.hstack(waves), np.concatenate(dos)
        if single:
            occ = np.zeros(20)
            occ[0] = n
        else:
            def filling(ef):
                return d * KT * np.logaddexp(0, (ef - e) / KT)
            ef = brentq(lambda x: filling(x).sum() - n, e[0] - 1, e[0] + 1)
            occ = filling(ef)
        sheet = u**2 @ occ
        beyond = np.cumsum(sheet[::-1])[::-1]
        new = COUL / E_SI * h * np.cumsum(N_DEP + beyond)
        change = np.max(np.abs(new - v))
        v = v + 0.3 * (new - v)
    assert change < 1e-5
    return occ[0] / n, H2 / (2 * MZ) * u[0, 0]**2 / h**3


# Layered electrostatics against a finite-difference Poisson solution.
b_test = inverse_length(0.05)
for q in (0.4, 0.9):
    assert np.isclose(poisson_average(q, b_test, "sheet"),
                      remote_potential(q, b_test), rtol=2e-3)
    assert np.isclose(poisson_average(q, b_test, "electrons"),
                      pair_energy(q, b_test), rtol=2e-3)
    y = stack(q)[0]
    moved = -COUL / (2*E_SI) * (E_SI-y) / (E_SI+y) * overlap(q, b_test)**2
    assert abs(poisson_average(q, b_test, "moved") - moved) < 1e-3

# Polarization from its two-dimensional momentum-space definition.
dk = 0.015
axis = (np.arange(-300, 300) + 0.5) * dk
kx, ky = axis[:, None], axis[None, :]
for q, n in ((0.3, 0.01), (0.9, 0.10)):
    def occupied(kxx):
        return expit((fermi_level(n) - H2 * (kxx**2 + ky**2) / (2*MX)) / KT)
    ratio = (occupied(kx - q/2) - occupied(kx + q/2)) / (H2 * kx * q / MX)
    assert np.isclose(4 * dk**2 / (4*np.pi**2) * ratio.sum(),
                      polarization(q, n), rtol=1e-4)

# Long-wave response of screening to added density.
for n in (0.01, 0.10):
    d = 1e-3
    slope = np.log(polarization(1e-3, n*np.exp(d))
                   / polarization(1e-3, n*np.exp(-d))) / (2*d)
    x = n / (DOS * KT)
    assert np.isclose(slope, x / np.expm1(x), rtol=1e-3)

# Energy minimum of the variational profile, all integrals on a grid.
grid = np.linspace(0, 25, 5001)


def trial_energy(b, n):
    psi = np.sqrt(b**3 / 2) * grid * np.exp(-b * grid / 2)
    slope = np.sqrt(b**3 / 2) * (1 - b * grid / 2) * np.exp(-b * grid / 2)
    tail = 1 - cumulative_trapezoid(psi**2, grid, initial=0)
    return (H2 / (2*MZ) * trapezoid(slope**2, grid) + COUL / E_SI
            * trapezoid(N_DEP * grid * psi**2 + n / 2 * tail**2, grid))


best = minimize_scalar(lambda b: trial_energy(b, 0.05), bounds=(0.8, 5),
                       method="bounded", options={"xatol": 1e-7}).x
assert np.isclose(best, b_test, rtol=2e-3)

# Wall derivative of the exact one-subband state equals the mean force.
wall_one = subbands(0.05, True)[1]
assert np.isclose(wall_one, mean_force(0.05), rtol=0.01)
wall_trial = H2 * b_test**3 / (4 * MZ)

# Roughness spectrum from the real-space correlation function.
for q in (0.3, 1.0):
    direct = quad(lambda r: 2*np.pi*DELTA**2*r*j0(q*r)*np.exp(-r/LAM),
                  0, 40*LAM, limit=300)[0]
    assert np.isclose(direct, roughness_spectrum(q), rtol=1e-5)

# Relaxation rate from the inverse of an angular collision matrix.
theta = 2 * np.pi * np.arange(400) / 400
q_matrix = 2 * 0.5 * np.abs(np.sin((theta[:, None] - theta[None, :]) / 2))
np.fill_diagonal(q_matrix, 1.0)
for kind in ("charge", "rough"):
    out = MX / H2 / 400 * screened_square(kind, q_matrix, 0.05, {})
    collision = np.diag(out.sum(axis=1)) - out
    answer = np.linalg.lstsq(collision, np.cos(theta), rcond=1e-10)[0]
    assert np.isclose(answer[0] * width(kind, 0.5, 0.05, {}), 1, rtol=2e-3)

# Boundary polarization from matching fields on a corrugated interface.
q, amp = 0.7, 0.03
xs = np.linspace(0, np.pi / q, 9)
height, tilt = amp * np.cos(q*xs), -q * amp * np.sin(q*xs)
rows_v, rows_d = [], []
for m in range(4):
    g = m * q
    rows_v.append(np.exp(-g*height) * np.cos(g*xs))
    rows_d.append(E_SI*g*np.exp(-g*height)*(-np.cos(g*xs)+tilt*np.sin(g*xs)))
for m in range(1, 4):
    g = m * q
    rows_v.append(-np.exp(g*height) * np.cos(g*xs))
    rows_d.append(-E_IL*g*np.exp(g*height)*(np.cos(g*xs)+tilt*np.sin(g*xs)))
system = np.vstack((np.array(rows_v).T, np.array(rows_d).T))
right = np.concatenate((height * (E_SI / E_IL - 1), np.zeros(9)))
harmonic = np.linalg.lstsq(system, right, rcond=None)[0][1]
assert np.isclose(harmonic / amp, (E_SI/E_IL - 1)*E_IL/(E_IL + E_SI), rtol=5e-3)
# A uniform boundary shift must equal the extra voltage drop in the interlayer.
assert np.isclose(corrected_force(1e-4, 0.05, b_test),
                  COUL * (N_DEP + 0.05) / E_IL, rtol=3e-3)

# Competing trends and their counterfactuals.
C, R, BOTH = ("charge",), ("rough",), ("charge", "rough")
densities = (0.01, 0.03, 0.10)
mu_c = [mobility(C, n) for n in densities]
mu_r = [mobility(R, n) for n in densities]
mu_b = [mobility(BOTH, n) for n in densities]
assert mu_c[0] < mu_c[1] < mu_c[2]
rough_mid = mobility(R, 0.05)
assert mu_r[2] < rough_mid
frozen_screen = mobility(C, 0.10, screen=0.01)
assert np.log(frozen_screen / mu_c[0]) < 0.5 * np.log(mu_c[2] / mu_c[0])
frozen_field = mobility(R, 0.10, field=0.05)
assert frozen_field > rough_mid
for total, one, two in zip(mu_b, mu_c, mu_r):
    assert total <= 1 / (1/one + 1/two) * (1 + 1e-9)


def slopes(kinds, n):
    d = 0.02
    result = []
    for name in ("screen", "field", "occupation", "shape"):
        up = mobility(kinds, n, **{name: n*np.exp(d)})
        down = mobility(kinds, n, **{name: n*np.exp(-d)})
        result.append(np.log(up / down) / (2*d))
    whole = np.log(mobility(kinds, n*np.exp(d))
                   / mobility(kinds, n*np.exp(-d))) / (2*d)
    assert abs(sum(result) - whole) < 0.01
    return result + [whole]


def peak(kinds):
    fit = minimize_scalar(lambda s: -np.log(mobility(kinds, np.exp(s))),
                          bounds=(np.log(0.001), np.log(0.5)),
                          method="bounded", options={"xatol": 1e-5})
    return np.exp(fit.x), np.exp(-fit.fun)


print(f"Temperature 300 K: kT = {KT*1e3:.2f} meV; DOS = {DOS:.3f} /(eV nm^2)")
print(f"Permittivities Si, SiO2, HfO2: {E_SI}, {E_IL}, {E_HK}")
print(f"Thickness SiO2, HfO2: {T_IL}, {T_HK} nm")
print(f"Masses normal, in-plane: {MZ}, {MX} m0")
print(f"Depletion, remote charge: {N_DEP*1e14:.1e}, {N_FIX*1e14:.1e} cm^-2")
print(f"Roughness rms, correlation length: {DELTA}, {LAM} nm")
Q0 = 0.7
print(f"Sample wave-vector transfer q = {Q0} nm^-1")
for i, n in enumerate(densities):
    b = inverse_length(n)
    eps = dielectric(Q0, n, n)
    bare = remote_potential(Q0, b)
    print(f"n = {n*1e14:.1e} cm^-2: E_eff = {mean_force(n)*10:.3f} MV/cm, "
          f"b = {b:.3f} nm^-1, mean depth = {3/b:.2f} nm")
    print(f"  x = n/(D kT) = {n/(DOS*KT):.3f}; eps(q) = {eps:.3f}; "
          f"U_C bare, screened = {bare:.4f}, {bare/eps:.4f} eV nm^2")
    print(f"  e E_eff Delta bare, screened = {mean_force(n)*DELTA*1e3:.2f}, "
          f"{mean_force(n)*DELTA/eps*1e3:.2f} meV")
    print(f"  mobility Coulomb, roughness, both = {mu_c[i]:.0f}, "
          f"{mu_r[i]:.0f}, {mu_b[i]:.0f} cm2/Vs")
print("Log slopes d ln(mobility)/d ln(n), dimensionless:")
print("  order: screening, field, occupation, profile, total")
for n in densities:
    for label, kinds in (("Coulomb", C), ("roughness", R)):
        text = ", ".join(f"{s:+.3f}" for s in slopes(kinds, n))
        print(f"  {label}, n = {n*1e14:.0e} cm^-2: {text}")
print(f"Coulomb at 1e13, screening frozen at 1e12: {frozen_screen:.0f} cm2/Vs")
print(f"Roughness at 5e12 cm^-2: {rough_mid:.0f} cm2/Vs")
print(f"Roughness at 1e13, field frozen at 5e12: {frozen_field:.0f} cm2/Vs")
cross = brentq(lambda n: mobility(C, n) - mobility(R, n), 0.005, 0.4)
print(f"Limits cross: n = {cross*1e14:.2e} cm^-2, {mobility(C, cross):.0f} cm2/Vs")
for label, kinds in (("Summed-rate", BOTH), ("Roughness-only", R)):
    place, value = peak(kinds)
    print(f"{label} maximum in 1e11-5e13 cm^-2: n = {place*1e14:.2e} cm^-2, "
          f"{value:.0f} cm2/Vs")
print(f"Roughness at 1e11, 3e11 cm^-2: {mobility(R, .001):.0f}, "
      f"{mobility(R, .003):.0f} cm2/Vs")
print(f"Matthiessen estimate at 1e13: {1/(1/mu_c[2]+1/mu_r[2]):.0f} cm2/Vs")
surface = [mobility(("surface charge",), n) for n in (0.01, 0.10)]
print(f"Charge at Si surface, mobility ratio 1e13/1e12: {surface[1]/surface[0]:.2f}")
print(f"Wall force at 5e12 exact state, trial state, mean force: "
      f"{wall_one*10:.3f}, {wall_trial*10:.3f}, {mean_force(.05)*10:.3f} MV/cm")
print("Sizes of neglected effects:")
for n in (0.01, 0.10):
    share, force = subbands(n, False)
    args = {"screen": share*n, "occupation": share*n}
    reduced_c = mobility(C, n, **args)
    reduced_r = mobility(R, n, **args) * (mean_force(n) / force)**2
    print(f"  n = {n*1e14:.0e} cm^-2: lowest-subband share = {share:.3f}, "
          f"its force/e = {force*10:.3f} MV/cm")
    print(f"    with that share: Coulomb, roughness = {reduced_c:.0f}, "
          f"{reduced_r:.0f} cm2/Vs")
corrected = [mobility(("corrected",), n) for n in densities]
print("  roughness with electrostatic corrections at 1e12, 3e12, 1e13: "
      + ", ".join(f"{v:.0f}" for v in corrected) + " cm2/Vs")
XI, RHO, SOUND = 12.0, 2330.0, 9000.0
phonon = []
for n in (0.01, 0.10):
    b = inverse_length(n)
    fourth = quad(lambda z: (b**3/2*z*z*np.exp(-b*z))**2, 0, 30/b)[0]
    stiffness = RHO * SOUND**2 / sc.e * 1e-27
    gamma = MX * XI**2 * KT * fourth / (H2 * stiffness)
    phonon.append(sc.e * HBAR / gamma / (MX * sc.m_e) * 1e4)
print(f"  phonon inputs (rough): {XI} eV, {RHO:.0f} kg/m^3, {SOUND:.0f} m/s")
print(f"  acoustic-phonon mobility at 1e12, 1e13: {phonon[0]:.0f}, "
      f"{phonon[1]:.0f} cm2/Vs")
k_2kt = np.sqrt(4 * MX * KT / H2)
broad = [sum(width(s, k_2kt, n, {}) for s in BOTH)*1e3 for n in (0.01, 0.10)]
print(f"  hbar/tau at E = 2kT, n = 1e12, 1e13: {broad[0]:.2f}, {broad[1]:.2f} meV")
BARRIER, M_OX = 3.1, 0.5
decay = np.sqrt(H2 / (2 * M_OX * BARRIER))
inside = 2*MZ*mean_force(.10)/H2 * (decay*M_OX/MZ)**2 * decay/2
print(f"  oxide barrier {BARRIER} eV, mass {M_OX} m0 (rough): decay {decay:.3f} nm, "
      f"probability in oxide at 1e13 = {inside:.1e}")
print(f"  SiO2 field at 1e13 = {COUL*(N_DEP+.10)/E_IL*10:.2f} MV/cm")
KT *= 400 / 300
hot = [mobility(s, n) for s in (C, R) for n in (0.01, 0.10)]
print(f"  400 K, n = 1e12 and 1e13: Coulomb {hot[0]:.0f}, {hot[1]:.0f}; "
      f"roughness {hot[2]:.0f}, {hot[3]:.0f} cm2/Vs")
print("OK")
```

Printed output:

```
Temperature 300 K: kT = 25.85 meV; DOS = 1.587 /(eV nm^2)
Permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
Thickness SiO2, HfO2: 0.8, 2.0 nm
Masses normal, in-plane: 0.916, 0.19 m0
Depletion, remote charge: 2.0e+12, 1.0e+13 cm^-2
Roughness rms, correlation length: 0.4, 1.5 nm
Sample wave-vector transfer q = 0.7 nm^-1
n = 1.0e+12 cm^-2: E_eff = 0.387 MV/cm, b = 1.736 nm^-1, mean depth = 1.73 nm
  x = n/(D kT) = 0.244; eps(q) = 1.135; U_C bare, screened = 0.1140, 0.1004 eV nm^2
  e E_eff Delta bare, screened = 15.47, 13.62 meV
  mobility Coulomb, roughness, both = 3978, 4020, 1860 cm2/Vs
n = 3.0e+12 cm^-2: E_eff = 0.541 MV/cm, b = 1.891 nm^-1, mean depth = 1.59 nm
  x = n/(D kT) = 0.731; eps(q) = 1.396; U_C bare, screened = 0.1224, 0.0877 eV nm^2
  e E_eff Delta bare, screened = 21.65, 15.51 meV
  mobility Coulomb, roughness, both = 7094, 2991, 1932 cm2/Vs
n = 1.0e+13 cm^-2: E_eff = 1.083 MV/cm, b = 2.298 nm^-1, mean depth = 1.31 nm
  x = n/(D kT) = 2.437; eps(q) = 2.009; U_C bare, screened = 0.1418, 0.0706 eV nm^2
  e E_eff Delta bare, screened = 43.30, 21.55 meV
  mobility Coulomb, roughness, both = 17354, 1428, 1288 cm2/Vs
Log slopes d ln(mobility)/d ln(n), dimensionless:
  order: screening, field, occupation, profile, total
  Coulomb, n = 1e+12 cm^-2: +0.415, +0.000, +0.079, -0.063, +0.431
  roughness, n = 1e+12 cm^-2: +0.204, -0.400, +0.035, +0.005, -0.156
  Coulomb, n = 3e+12 cm^-2: +0.536, +0.000, +0.231, -0.144, +0.623
  roughness, n = 3e+12 cm^-2: +0.361, -0.857, +0.061, +0.024, -0.411
  Coulomb, n = 1e+13 cm^-2: +0.407, +0.000, +0.705, -0.239, +0.874
  roughness, n = 1e+13 cm^-2: +0.392, -1.429, +0.160, +0.070, -0.807
Coulomb at 1e13, screening frozen at 1e12: 5699 cm2/Vs
Roughness at 5e12 cm^-2: 2321 cm2/Vs
Roughness at 1e13, field frozen at 5e12: 3455 cm2/Vs
Limits cross: n = 1.02e+12 cm^-2, 4008 cm2/Vs
Summed-rate maximum in 1e11-5e13 cm^-2: n = 2.15e+12 cm^-2, 1960 cm2/Vs
Roughness-only maximum in 1e11-5e13 cm^-2: n = 1.00e+11 cm^-2, 4595 cm2/Vs
Roughness at 1e11, 3e11 cm^-2: 4595, 4473 cm2/Vs
Matthiessen estimate at 1e13: 1319 cm2/Vs
Charge at Si surface, mobility ratio 1e13/1e12: 2.68
Wall force at 5e12 exact state, trial state, mean force: 0.695, 1.725, 0.696 MV/cm
Sizes of neglected effects:
  n = 1e+12 cm^-2: lowest-subband share = 0.643, its force/e = 0.403 MV/cm
    with that share: Coulomb, roughness = 3270, 3380 cm2/Vs
  n = 1e+13 cm^-2: lowest-subband share = 0.755, its force/e = 1.213 MV/cm
    with that share: Coulomb, roughness = 12840, 977 cm2/Vs
  roughness with electrostatic corrections at 1e12, 3e12, 1e13: 2492, 1753, 818 cm2/Vs
  phonon inputs (rough): 12.0 eV, 2330 kg/m^3, 9000 m/s
  acoustic-phonon mobility at 1e12, 1e13: 2376, 1795 cm2/Vs
  hbar/tau at E = 2kT, n = 1e12, 1e13: 3.71, 5.90 meV
  oxide barrier 3.1 eV, mass 0.5 m0 (rough): decay 0.157 nm, probability in oxide at 1e13 = 1.5e-03
  SiO2 field at 1e13 = 5.57 MV/cm
  400 K, n = 1e12 and 1e13: Coulomb 5574, 20826; roughness 4764, 1475 cm2/Vs
OK
```
